# Onset of Fröhlich phonon emission by a slow electron at zero temperature

An electron slowing down in a wafer beneath an electron-beam resist eventually has too little energy to excite other electrons across the band gap. In a polar crystal it can still lose energy by exciting longitudinal optical (LO) vibrations, whose electric field acts on its charge. Each emission removes one quantum $\hbar\omega$. A transport code needs the energy at which this loss stops, the rate above that energy, and the momentum given to each phonon.

## Model and result

The electron moves in an empty, isotropic, parabolic band,

$$E_{\mathbf k}=\frac{\hbar^2k^2}{2m},$$

with kinetic energy measured from the band minimum. One LO branch has the same frequency $\omega$ at every wave vector. The crystal is infinite and initially contains no phonons. Let $e>0$ be the elementary charge, $\varepsilon_\infty$ the relative permittivity above the vibrational frequency, $\varepsilon_s$ the one below it, and

$$\Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},\qquad
\alpha=\frac{e^2\Delta}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}},\qquad x=\frac{E}{\hbar\omega}.$$

To first order in the golden rule, the emission rate is

$$W(E)=\begin{cases}0,&x\le1,\\[2pt] 2\alpha\omega\,\dfrac{\operatorname{arcosh}\sqrt x}{\sqrt x},&x>1.\end{cases}\tag{1}$$

Emission therefore begins when the kinetic energy exceeds one quantum, and its rate grows continuously from zero.

## Coupling fixed by the permittivities

The interaction of an electron at $\mathbf r$ with the branch is

$$H_{\rm int}=\sum_{\mathbf q}\left(M_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{h.c.}\right).$$

To find $|M_{\mathbf q}|$, place two fixed electrons at $\mathbf r_1$ and $\mathbf r_2$. Each mode is then driven by $G=M_{\mathbf q}(e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2})$. Completing the square gives

$$\hbar\omega a^\dagger a+Ga+G^*a^\dagger
=\hbar\omega\left(a^\dagger+\frac{G}{\hbar\omega}\right)\left(a+\frac{G^*}{\hbar\omega}\right)-\frac{|G|^2}{\hbar\omega}.$$

The mode is lowered by $|G|^2/\hbar\omega$. Since $|G|^2=2|M_{\mathbf q}|^2[1+\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)]$, the part that depends on the separation $\mathbf R=\mathbf r_1-\mathbf r_2$ is

$$U(R)=-\sum_{\mathbf q}\frac{2|M_{\mathbf q}|^2}{\hbar\omega}\cos\mathbf q\cdot\mathbf R .$$

This energy must change the Coulomb repulsion screened by $\varepsilon_\infty$ into that screened by $\varepsilon_s$. With $1/(4\pi R)=V^{-1}\sum_{\mathbf q}e^{i\mathbf q\cdot\mathbf R}/q^2$ in volume $V$,

$$U(R)=-\frac{e^2\Delta}{4\pi\varepsilon_0R}
=-\frac{e^2\Delta}{\varepsilon_0V}\sum_{\mathbf q}\frac{\cos\mathbf q\cdot\mathbf R}{q^2}.$$

Comparing the two sums term by term gives

$$|M_{\mathbf q}|^2=\frac{e^2\hbar\omega\Delta}{2\varepsilon_0Vq^2}.\tag{2}$$

This assigns the whole difference between the two permittivities to one branch. A material with several polar branches needs a separate share for each.

## Why the threshold is one quantum

With no phonons present, $a_{\mathbf q}$ gives zero and only $a^\dagger_{\mathbf q}$ contributes. The electron goes from $\mathbf k$ to $\mathbf k-\mathbf q$ while one phonon $\mathbf q$ appears:

$$W=\frac{2\pi}{\hbar}\sum_{\mathbf q}|M_{\mathbf q}|^2
\delta(E_{\mathbf k}-E_{\mathbf k-\mathbf q}-\hbar\omega).\tag{3}$$

The final kinetic energy is $E-\hbar\omega$. It cannot be negative, so there is no emission for $E<\hbar\omega$. For $E>\hbar\omega$, choose any final vector $\mathbf k'$ with that energy. The phonon $\mathbf q=\mathbf k-\mathbf k'$ conserves momentum, and its energy is $\hbar\omega$ whatever $\mathbf q$ is. Recoil therefore adds nothing to the threshold. At equality the only final state is $\mathbf k'=0$, a single point that carries no weight in the continuous sum.

The delta function is a long-time limit. After a time $t$ energy is resolved only to about $\hbar/t$, so (3) requires $t\gg\hbar/(E-\hbar\omega)$ near the onset.

## The rate

Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. Then

$$E_{\mathbf k}-E_{\mathbf k-\mathbf q}-\hbar\omega
=\frac{\hbar^2kq}{m}\mu-\frac{\hbar^2q^2}{2m}-\hbar\omega .$$

Replace the sum by $V(2\pi)^{-3}\,2\pi\int q^2dq\int d\mu$. The factor $q^2$ cancels the $1/q^2$ in (2), and the constants combine to

$$W=\frac{e^2\omega\Delta}{4\pi\varepsilon_0}\int dq\int_{-1}^{1}d\mu\;
\delta\!\left(\frac{\hbar^2kq}{m}\mu-\frac{\hbar^2q^2}{2m}-\hbar\omega\right).$$

The angular integral equals $m/(\hbar^2kq)$ when the zero of the argument lies in the range of $\mu$. With $k_0^2=2m\omega/\hbar$, that zero is

$$\mu_*=\frac{q^2+k_0^2}{2kq}.\tag{4}$$

It is positive, so the only condition is $\mu_*\le1$, or $q^2-2kq+k_0^2\le0$. Hence

$$k-k'\le q\le k+k',\qquad k'=\sqrt{k^2-k_0^2}.$$

Integrating $1/q$ between these limits, with $v=\hbar k/m$, gives

$$W=\frac{e^2\omega\Delta}{4\pi\varepsilon_0\hbar v}\ln\frac{k+k'}{k-k'}.\tag{5}$$

The definition of $\alpha$ gives $e^2\Delta/(4\pi\varepsilon_0\hbar)=\alpha\sqrt{2\hbar\omega/m}$. Division by $v=\sqrt{2E/m}$ leaves $\alpha/\sqrt x$. For the logarithm, multiply numerator and denominator by $k+k'$ and use $k^2-k'^2=k_0^2$:

$$\ln\frac{k+k'}{k-k'}=2\ln\frac{k+k'}{k_0}
=2\ln(\sqrt x+\sqrt{x-1})=2\operatorname{arcosh}\sqrt x .$$

Substitution in (5) gives (1).

## Onset, maximum and high energy

Set $\delta=x-1$. Since $\operatorname{arcosh}\sqrt{1+\delta}=\operatorname{arsinh}\sqrt\delta$, expansion of both factors in (1) gives

$$W=2\alpha\omega\left(\sqrt\delta-\frac{\delta^{3/2}}6+\cdots\right)\left(1-\frac\delta2+\cdots\right)
\simeq2\alpha\omega\sqrt\delta\left(1-\frac{2\delta}{3}\right).\tag{6}$$

The square root comes from the density of final states. Just above threshold $\mathbf k'$ is small, every allowed $q$ is close to $k_0$, and the coupling is nearly constant. The number of final states per unit energy is proportional to $k'$, hence to $\sqrt\delta$. A coupling independent of $q$ would give the same exponent.

To find the maximum, put $\sqrt x=\cosh y$. Then $W=2\alpha\omega\,y/\cosh y$, and a zero derivative requires $y\tanh y=1$. The left side increases steadily for $y>0$, so there is one maximum. Numerical root finding gives $y=1.1997$, hence $x=3.277$ and $W=1.325\,\alpha\omega$. For $x\gg1$, $\operatorname{arcosh}\sqrt x\simeq\frac12\ln(4x)$, and

$$W\simeq\alpha\omega\,\frac{\ln(4x)}{\sqrt x}.$$

The rate then falls because the factor $1/v$ in (5) decreases faster than the logarithm, which is the integral of $1/q$ over the allowed wave numbers, increases.

## Sampling the emitted phonon

The integrand in (5) shows that $q$ has a probability density proportional to $1/q$, so $\ln q$ is uniformly distributed. With $y=\operatorname{arcosh}\sqrt x$, the limits are $k_0e^{-y}$ and $k_0e^{y}$. A random number $u$, uniform between 0 and 1, gives

$$q=k_0\exp[(2u-1)y].$$

Its median is $k_0$, whatever the electron energy above threshold. Equation (4) then fixes the polar angle of $\mathbf q$ about $\mathbf k$; the azimuth is uniform; and the new electron vector is $\mathbf k-\mathbf q$. As a function of $q$, (4) has its minimum at $q=k_0$, where $\mu_*=k_0/k$. All phonons therefore leave within a forward cone $\mu\ge\sqrt{\hbar\omega/E}$.

Near threshold, $y$ is better evaluated as $\operatorname{arsinh}\sqrt{(E-\hbar\omega)/\hbar\omega}$, which avoids taking the inverse hyperbolic cosine of a number rounded close to one.

## A 100 meV electron in GaAs

Take rough typical values for GaAs: $\hbar\omega=36$ meV, $m=0.067\,m_e$, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$. Then $\Delta=1/10.9-1/12.9=0.01422$, $\alpha=0.0716$ and $\omega=5.47\times10^{13}\ \mathrm{s^{-1}}$.

For $E=100$ meV, $x=2.778$. The wave numbers are $k_0=0.252$, $k=0.419$ and $k'=0.335\ \mathrm{nm^{-1}}$, so the phonon has $q$ between 0.084 and 0.755 $\mathrm{nm^{-1}}$. The ratio of these limits is 9.0, and half its logarithm is $\operatorname{arcosh}\sqrt x=1.099$. Since $1/\sqrt x=0.600$,

$$W=2(0.07157)(5.47\times10^{13}\ \mathrm{s^{-1}})(0.600)(1.099)
=5.16\times10^{12}\ \mathrm{s^{-1}}.$$

The three digits follow from the chosen inputs and are not an accuracy for GaAs. $\Delta$ is a small difference of two permittivities: other common parameter sets lower the rate by about 3%, and $\varepsilon_s=13.2$ raises it by about 12%. The mean wait is 0.194 ps. At a speed of $7.25\times10^5$ m/s this is a mean path of 140 nm. The energy lies close to that of the maximum, 118 meV, where the rate is $5.19\times10^{12}\ \mathrm{s^{-1}}$.

The first emission leaves 64 meV. The second takes another 0.214 ps on average and leaves 28 meV. After a mean total of 0.408 ps the electron is below threshold, and this model provides no further energy loss. Acoustic phonons, impurities and traps can still act on it, but they are outside the model.

## Finite temperature

If each mode holds on average $N=[\exp(\hbar\omega/k_BT)-1]^{-1}$ phonons, emission is multiplied by $1+N$ and absorption appears. Absorption leads from $\mathbf k$ to $\mathbf k+\mathbf q$, and energy conservation reads $q^2+2kq\mu=k_0^2$. The condition $|\mu|\le1$ now gives

$$k''-k\le q\le k''+k,\qquad k''=\sqrt{k^2+k_0^2}.$$

The integral over $1/q$ is $2\ln[(k''+k)/k_0]=2\operatorname{arsinh}\sqrt x$, so

$$W_{\rm abs}=2\alpha\omega N\,\frac{\operatorname{arsinh}\sqrt x}{\sqrt x}.$$

This process has no threshold. At 77 K, $N=0.0044$, and the 28 meV electron absorbs at $3.1\times10^{10}\ \mathrm{s^{-1}}$, slowly compared with the cascade. At 300 K, $N=0.33$ and the absorption rate is $2.3\times10^{12}\ \mathrm{s^{-1}}$. The electron is then lifted back above threshold in about 0.4 ps. For a wafer at room temperature, the zero-temperature rate alone is not an adequate transport model, although the emission threshold itself is unchanged within the golden rule.

## Level shift and linewidth

The golden rule uses unshifted, sharp electron levels. The second-order shift below threshold is

$$\delta E=-\sum_{\mathbf q}\frac{|M_{\mathbf q}|^2}{E_{\mathbf k-\mathbf q}+\hbar\omega-E_{\mathbf k}}.$$

Put $s=\sqrt x<1$ and $t=q/k_0$. The angular integral gives

$$\delta E=-\frac{\alpha\hbar\omega}{2\pi s}J(s),\qquad
J(s)=\int_0^\infty\frac{dt}{t}\ln\frac{1+t^2+2st}{1+t^2-2st}.$$

Differentiation removes the logarithm. The two resulting terms join into one integral over all real $t$:

$$\frac{dJ}{ds}=2\int_{-\infty}^{\infty}\frac{dt}{t^2+2st+1}=\frac{2\pi}{\sqrt{1-s^2}}.$$

Since $J(0)=0$, $J=2\pi\arcsin s$ and

$$\delta E=-\alpha\hbar\omega\,\frac{\arcsin\sqrt x}{\sqrt x}.$$

The shift is $-\alpha\hbar\omega$ for the final electron at rest and tends to $-\frac{\pi}{2}\alpha\hbar\omega$ at threshold. Balancing the shifted energies, $E-\frac\pi2\alpha\hbar\omega=\hbar\omega-\alpha\hbar\omega$, moves the threshold in the unshifted kinetic energy up by

$$\alpha\left(\frac\pi2-1\right)\hbar\omega .$$

For the GaAs values this is about 1.5 meV. It is an estimate, because the slope of $\delta E$ diverges at $x=1$ and second-order theory is unreliable there.

A sharp initial level also requires $\hbar W\ll E-\hbar\omega$. By (6), this means $2\alpha\sqrt\delta\ll\delta$, or

$$E-\hbar\omega\gg4\alpha^2\hbar\omega .$$

The right side is 0.7 meV here. At 100 meV the linewidth $\hbar W$ is 3.4 meV, small beside the 64 meV left after emission.

## Other corrections in the wafer

For any isotropic band whose energy rises with $k$, sum (3) over $\mathbf k'$ instead of $\mathbf q$. The average over angle uses

$$\int_{-1}^{1}\frac{d\mu'}{k^2+k'^2-2kk'\mu'}=\frac1{kk'}\ln\frac{k+k'}{k-k'},$$

where $\mu'$ is the cosine between $\mathbf k$ and $\mathbf k'$. The energy delta function contributes $1/(dE'/dk')$, with $E'=E-\hbar\omega$, so

$$W=\frac{e^2\omega\Delta}{4\pi\varepsilon_0}\,
\frac{k'}{k\,(dE'/dk')}\ln\frac{k+k'}{k-k'} .$$

For $E(1+aE)=\hbar^2k^2/2m$, differentiation gives $k'/(dE'/dk')=m(1+2aE')/\hbar^2$. The threshold stays at $\hbar\omega$. With the rough value $a=0.6\ \mathrm{eV^{-1}}$, the rate at 100 meV rises by 2.5% relative to the parabolic band. This leaves out the overlap between the initial and final cell functions, which is below one and lowers the rate. In an eight-band Kane model with the same band-edge mass and the gap and spin-orbit splitting of GaAs, this reduction is about 4%, so the net change at 100 meV is a fall of about 2% rather than a rise.

The remaining effects can be sized separately:

- **Phonon dispersion.** Suppose the phonon energy falls by a rough 6 meV between the zone centre and the zone edge at $2\pi/(0.565\ \mathrm{nm})$, as the square of a sine. The threshold wave number is 2.3% of the way to the edge, where the fall is 0.008 meV.
- **Band filling.** At $10^{16}\ \mathrm{cm^{-3}}$ and zero temperature, the Fermi energy is 2.5 meV. Final states below it are occupied, so the onset rises by that amount. At 77 K the states at the band minimum are only about 16% occupied, and at 300 K about 2%, so emission into them is reduced but not blocked. Screening is not included.
- **Electric field.** An electron about to emit just above threshold still has a high speed $v$. If it moves along the line of a field $F$, its energy changes by about $eFvt$ in time $t$. Equating this to $\hbar/t$ gives the blur scale $\sqrt{\hbar eFv}$, or about 5.3 meV at 0.001 MV/cm. What enters the energy balance is the difference between the initial and final electron energies. The field accelerates both states alike, so the term $(eFt)^2/2m$ cancels and the difference changes in proportion to the component of $\mathbf v-\mathbf v'$ along the field, with $\mathbf v'$ near zero at threshold. For motion perpendicular to the field only the small final velocity contributes. This leaves a smaller scale of order $(\hbar^2e^2F^2/2m)^{1/3}$, which is 1.8 meV; its numerical prefactor is not fixed by this argument, so the blur is 1 to 2 meV. Over a 140 nm path directed against the field, the electron gains 14 meV, so heating must be followed in the transport calculation.
- **Other valleys.** The next conduction-band valley lies roughly 290 meV above the minimum, well above the example energy. Above it intervalley scattering sets in, so (1) does not describe the earlier slowing down from energies near the band gap.

In this weakly coupled crystal, and at the density and field assumed above, the shifts and blurs of the onset estimated here are about 5 meV or less, against a quantum of 36 meV. Thermal absorption must also be included at room temperature, where it lifts the 28 meV electron back above threshold in about 0.4 ps.

## Why the formula does not carry over to a polymer resist

Consider rough values suggested by PMMA: $\hbar\omega=100$ meV, $m=m_e$, $\varepsilon_\infty=2.2$ and $\varepsilon_s=2.6$. The last value is meant to lie below the vibrational bands in frequency but above slow dipole relaxation. These values give $\alpha=0.82$.

At the formula's maximum, 328 meV, the nominal rate is $1.6\times10^{14}\ \mathrm{s^{-1}}$. The linewidth is then 1.1 phonon quanta, and the nominal path is only 2.1 nm. The energy above threshold is 2.3 quanta there, so the condition $\hbar W\ll E-\hbar\omega$ is not met. Closer to threshold the comparison is worse: at $E=2\hbar\omega$, (1) gives $\hbar W=2(0.82)(0.623)\hbar\omega\simeq1.0\,\hbar\omega$, as large as the energy above threshold. The estimate $4\alpha^2\hbar\omega$ used for GaAs does not apply here, because it came from the expansion (6) for small $\delta$.

The golden rule thus fails its own condition over the energy range in which the threshold matters. A real polymer also has several vibrational branches and a disordered structure, so a free-electron band is itself doubtful. Equation (1) may set a rough scale for vibrational loss in such a resist, but it does not justify a sharp cut-off at a kinetic energy of 100 meV. Within the single-branch model at zero temperature, energy conservation still forbids emission until the dressed electron lies one quantum above the shifted band minimum. What fails is the first-order rate and the position of the onset in the unshifted kinetic energy, which moves by tens of meV at this coupling. The size of the error cannot be obtained from this first-order model.
